# Why Mönch's pinning factor takes the electronic permittivity: a numerical check

```python
# Result under test: Moench's empirical pinning factor
#     S = 1 / (1 + 0.1 (eps_el - 1)^2)
# takes the electronic permittivity eps_el, not the static one eps_st.
# S: slope of electron barrier versus metal work function.
# CNL: charge neutrality level; u = E_CNL - E_Fermi in eV.
# D: gap states per area and eV; lam: their decay length.
# A = e D lam / (eps0 eps_i) with D per eV: pinning strength.
# The empirical law is an input; the tests concern the electrostatics,
# the link between gap states and electronic polarizability, and the
# size of neglected effects.
import numpy as np
from scipy.constants import e, epsilon_0, hbar, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0

nm = 1e-9


def moench(eps, coefficient=0.1):
    return 1 / (1 + coefficient * (eps - 1)**2)


# Rough typical inputs for HfO2 and its gate stack
eps_el, eps_st = 4.0, 22.0
gap, affinity, cnl_above_vb = 5.8, 2.5, 3.7       # eV
cell_volume = 0.0345 * nm**3                      # per HfO2 unit
states_per_unit = 2 * 6 + 10                      # O 2p and Hf 5d, with spin
lam = 0.25 * nm
thickness = 3.0 * nm
voltage = 1.0                                     # across the film itself
mass = 0.2 * m_e
breakdown = 5.0                                   # MV/cm
metals = np.array([4.1, 5.2])                     # eV
phi_cnl = affinity + gap - cnl_above_vb

# ---- Poisson equation with gap states, solved on a grid ----
points = 20000
depth = 15 * lam
step = depth / points
z = step * np.arange(1, points + 1)


def far_level(u_start, states, eps, charge=0.0):
    """u far from the metal; states per m^3 eV, fixed charges per m^3."""
    factor = e / (epsilon_0 * eps)
    bands = np.zeros((3, points))
    bands[0, 1:] = 1
    bands[1] = -(2 + step**2 * factor * states)
    bands[2, :-1] = 1
    bands[1, -1], bands[2, -2] = 1, -1            # zero far field
    rhs = step**2 * factor * charge * np.ones(points)
    rhs[0] -= u_start
    rhs[-1] = 0
    return solve_banded((1, 1), bands, rhs)[-1]


def strength_for(S):
    return brentq(lambda a: i0(2 * np.sqrt(a)) - 1 / S, 0, 100)


def areal_density(A, eps):
    return A * epsilon_0 * eps / (e * lam)


def narrow_sheet(center, width):
    return np.exp(-(z - center)**2 / (2 * width**2)) / (
        width * np.sqrt(2 * np.pi))


S_el, S_st = moench(eps_el), moench(eps_st)
A_el, A_st = strength_for(S_el), strength_for(S_st)
D_el, D_st = areal_density(A_el, eps_el), areal_density(A_st, eps_el)
D_st_screened = areal_density(A_st, eps_st)
profile = np.exp(-z / lam) / lam


def barriers(S):
    return phi_cnl - affinity + S * (metals - phi_cnl)


for S, D in ((S_el, D_el), (S_st, D_st)):
    grid = np.array([far_level(w - phi_cnl, D * profile, eps_el)
                     for w in metals]) + phi_cnl - affinity
    assert np.allclose(grid, barriers(S), atol=1e-5)
    slope = (grid[1] - grid[0]) / (metals[1] - metals[0])
    assert abs(slope - S) < 1e-5

# All gap states in one thin sheet; tolerance covers its finite width
S_sheet = far_level(1.0, D_el * narrow_sheet(lam, lam / 100), eps_el)
assert abs(S_sheet - 1 / (1 + A_el)) < 5e-3

# Same gap states, but full ionic screening at the interface
S_ionic = far_level(1.0, D_el * profile, eps_st)
assert abs(S_ionic - 1 / i0(2 * np.sqrt(A_el * eps_el / eps_st))) < 1e-5
assert S_ionic > S_el > S_st

# ---- Metal joined to an ionic chain: gap states and polarizability ----
hop = 2.0                                         # eV; site spacing is 1


def chain(sites, delta):
    return (np.diag(delta * (-1.0)**np.arange(sites))
            + hop * (np.eye(sites, k=1) + np.eye(sites, k=-1)))


def electron_position(sites, delta, field):
    x = np.arange(sites) - (sites - 1) / 2
    vectors = np.linalg.eigh(chain(sites, delta) + np.diag(field * x))[1]
    return 2 * np.sum(x[:, None] * vectors[:, :sites // 2]**2)


def polarizability(delta):
    def integrand(k):
        energy = np.sqrt(delta**2 + 4 * hop**2 * np.cos(k)**2)
        turn = 2 * hop * delta * np.sin(k) / energy**2
        return turn**2 / (2 * energy)
    return quad(integrand, 0, np.pi / 2)[0] / (np.pi / 2)


chain_rows = []
for delta in (1.0, 2.0, 3.0):
    inverse_green = -chain(120, delta).astype(complex)
    inverse_green[0, 0] += 1j * hop               # semi-infinite metal chain
    ldos = -2 * np.diag(np.linalg.inv(inverse_green)).imag / np.pi
    q = np.arcsinh(delta / (2 * hop))
    density = 1 / (np.pi * delta * np.sqrt(1 + delta**2 / (4 * hop**2)))
    assert abs(ldos.sum() / density - 1) < 1e-8
    assert abs(np.log(ldos[0] / ldos[8]) / 8 - 2 * q) < 1e-8
    alpha = polarizability(delta)
    f = 1e-4
    response = [-(electron_position(n, delta, f)
                  - electron_position(n, delta, -f)) / (2 * f)
                for n in (100, 140)]
    assert abs((response[1] - response[0]) / 20 / alpha - 1) < 1e-3
    length = 1 / (2 * q)
    chain_rows.append((2 * delta, length, density, alpha,
                       density * length / alpha))
rows = np.array(chain_rows)
assert np.all(np.diff(rows[:, 3]) < 0)
assert np.all(np.diff(rows[:, 1] * rows[:, 2]) < 0)
assert np.all(abs(rows[:, 4] - 0.75) < 0.03)

# ---- Neglected effects ----
vacancy_density, vacancy_depth = 1e17, 0.5 * nm   # charges per m^2
vacancy = vacancy_density * narrow_sheet(vacancy_depth, lam / 100)
shift_el = -far_level(0.0, 0 * z, eps_el, vacancy)
shift_st = -far_level(0.0, 0 * z, eps_st, vacancy)
shift_pinned = -far_level(0.0, D_el * profile, eps_el, vacancy)
for shift, eps in ((shift_el, eps_el), (shift_st, eps_st)):
    gauss = e * vacancy_density * vacancy_depth / (epsilon_0 * eps)
    assert abs(shift / gauss - 1) < 1e-3
assert 0 < shift_pinned < shift_el

field = voltage / thickness


def image_lowering(eps):
    return np.sqrt(e * field / (4 * np.pi * epsilon_0 * eps))


def image_top(eps):
    c = e / (16 * np.pi * epsilon_0 * eps)
    return minimize_scalar(lambda x: field * x * nm + c / (x * nm),
                           bounds=(0.02, 5), method="bounded")


for eps in (eps_el, eps_st):
    assert abs(image_top(eps).fun - image_lowering(eps)) < 1e-6


def tunnel_exponent(barrier):
    return (4 * np.sqrt(2 * mass * e) / (3 * hbar * field)
            * (barrier**1.5 - (barrier - voltage)**1.5))


b_el, b_st = barriers(S_el), barriers(S_st)
for barrier in (b_el[0], b_st[0]):
    wkb = quad(lambda s: 2 * thickness / hbar * np.sqrt(
        2 * mass * e * (barrier - voltage * s)), 0, 1)[0]
    assert abs(wkb / tunnel_exponent(barrier) - 1) < 1e-8
leak_ratio = np.exp(tunnel_exponent(b_st[0]) - tunnel_exponent(b_el[0]))

S_si = moench(11.7)
assert S_st < S_si < S_el
available = states_per_unit / cell_volume * lam


def share(D):
    return D * gap / available


print(f"HfO2 rough inputs: eps_el {eps_el:.1f}, eps_static {eps_st:.1f}")
print(f"gap {gap:.1f} eV, affinity {affinity:.1f} eV, "
      f"CNL above valence edge {cnl_above_vb:.1f} eV")
print(f"CNL below vacuum: {phi_cnl:.2f} eV")
print(f"0.1(eps-1)^2: electronic {1/S_el-1:.2f}, static {1/S_st-1:.2f}")
print(f"S HfO2: electronic {S_el:.3f}, static (wrong) {S_st:.4f}")
print(f"S SiO2: electronic eps 2.1 {moench(2.1):.3f}, "
      f"static eps 3.9 (wrong) {moench(3.9):.3f}")
print(f"S silicon, eps 11.7: {S_si:.3f}")
for i, w in enumerate(metals):
    print(f"metal {w:.1f} eV: barrier electronic {b_el[i]:.3f} eV, "
          f"static {b_st[i]:.3f} eV")
    print(f"  effective work function electronic "
          f"{b_el[i]+affinity:.3f} eV, static {b_st[i]+affinity:.3f} eV")
print(f"threshold span: electronic {np.ptp(b_el):.3f} V, "
      f"static {np.ptp(b_st):.3f} V")
print(f"metal span needed for 1.1 eV: electronic {1.1/S_el:.2f} eV, "
      f"static {1.1/S_st:.1f} eV")
print(f"decay length input {lam/nm:.2f} nm")
print(f"distributed A: electronic {A_el:.3f}, static {A_st:.3f}")
print(f"sheet S with electronic A: grid {S_sheet:.4f}, "
      f"formula {1/(1+A_el):.4f}")
print(f"needed D, eps_i=4: electronic {D_el/1e4:.2e}, "
      f"static {D_st/1e4:.2e} /(cm2 eV)")
print(f"needed D, static case with eps_i=22: "
      f"{D_st_screened/1e4:.2e} /(cm2 eV)")
print(f"HfO2 unit volume {cell_volume/nm**3:.4f} nm3, "
      f"band states per unit {states_per_unit}")
print(f"all O 2p + Hf 5d states within decay length: "
      f"{available/1e4:.2e} /cm2")
print(f"share needed in gap: electronic {share(D_el):.3f}, "
      f"static {share(D_st):.3f}, static eps_i=22 "
      f"{share(D_st_screened):.2f}")
print(f"S at fixed gap states if ions screen fully: {S_ionic:.3f}")
print(f"chain hopping {hop:.1f} eV; lengths in site spacings b")
for row in rows:
    print(f"gap {row[0]:.0f} eV: decay {row[1]:.3f} b, D {row[2]:.4f} /eV, "
          f"alpha/e^2 {row[3]:.4f} b^2/eV, D*decay/alpha {row[4]:.3f}")
print(f"S for eps_el 3.5 and 5.0: {moench(3.5):.3f}, {moench(5.0):.3f}")
print(f"S for eps_static 16 and 30 (wrong): "
      f"{moench(16):.4f}, {moench(30):.4f}")
print(f"S for coefficient 0.07 and 0.13: "
      f"{moench(eps_el, 0.07):.3f}, {moench(eps_el, 0.13):.3f}")
print(f"vacancy sheet {vacancy_density/1e4:.0e} /cm2 "
      f"at {vacancy_depth/nm:.1f} nm from metal")
print(f"  level lowering: eps 4 {shift_el:.3f} eV, eps 22 {shift_st:.3f} eV")
print(f"  eps 4 with gap-state screening: {shift_pinned:.3f} eV")
print(f"film {thickness/nm:.1f} nm, voltage across film {voltage:.1f} V")
print(f"field {field/1e8:.2f} MV/cm, rough breakdown {breakdown:.1f} MV/cm, "
      f"ratio {field/1e8/breakdown:.2f}")
print(f"image lowering: eps 4 {image_lowering(eps_el):.3f} eV, "
      f"eps 22 {image_lowering(eps_st):.3f} eV")
print(f"image barrier top, eps 4: {image_top(eps_el).x:.2f} nm from metal")
print(f"tunnel mass {mass/m_e:.1f} m_e; WKB exponent for 4.1 eV metal: "
      f"electronic {tunnel_exponent(b_el[0]):.2f}, "
      f"static {tunnel_exponent(b_st[0]):.2f}")
print(f"tunnel transmission ratio electronic/static: {leak_ratio:.2f}")
print(f"equivalent oxide thickness (static eps): "
      f"{3.9*thickness/eps_st/nm:.3f} nm")
print(f"capacitance (static eps): "
      f"{epsilon_0*eps_st/thickness*100:.2f} uF/cm2")
print("verified")
```

Printed output:

```
HfO2 rough inputs: eps_el 4.0, eps_static 22.0
gap 5.8 eV, affinity 2.5 eV, CNL above valence edge 3.7 eV
CNL below vacuum: 4.60 eV
0.1(eps-1)^2: electronic 0.90, static 44.10
S HfO2: electronic 0.526, static (wrong) 0.0222
S SiO2: electronic eps 2.1 0.892, static eps 3.9 (wrong) 0.543
S silicon, eps 11.7: 0.080
metal 4.1 eV: barrier electronic 1.837 eV, static 2.089 eV
  effective work function electronic 4.337 eV, static 4.589 eV
metal 5.2 eV: barrier electronic 2.416 eV, static 2.113 eV
  effective work function electronic 4.916 eV, static 4.613 eV
threshold span: electronic 0.579 V, static 0.024 V
metal span needed for 1.1 eV: electronic 2.09 eV, static 49.6 eV
decay length input 0.25 nm
distributed A: electronic 0.748, static 7.730
sheet S with electronic A: grid 0.5711, formula 0.5721
needed D, eps_i=4: electronic 6.61e+13, static 6.84e+14 /(cm2 eV)
needed D, static case with eps_i=22: 3.76e+15 /(cm2 eV)
HfO2 unit volume 0.0345 nm3, band states per unit 22
all O 2p + Hf 5d states within decay length: 1.59e+16 /cm2
share needed in gap: electronic 0.024, static 0.249, static eps_i=22 1.37
S at fixed gap states if ions screen fully: 0.877
chain hopping 2.0 eV; lengths in site spacings b
gap 2 eV: decay 2.020 b, D 0.3088 /eV, alpha/e^2 0.8349 b^2/eV, D*decay/alpha 0.747
gap 4 eV: decay 1.039 b, D 0.1424 /eV, alpha/e^2 0.1981 b^2/eV, D*decay/alpha 0.747
gap 6 eV: decay 0.721 b, D 0.0849 /eV, alpha/e^2 0.0810 b^2/eV, D*decay/alpha 0.755
S for eps_el 3.5 and 5.0: 0.615, 0.385
S for eps_static 16 and 30 (wrong): 0.0426, 0.0118
S for coefficient 0.07 and 0.13: 0.613, 0.461
vacancy sheet 1e+13 /cm2 at 0.5 nm from metal
  level lowering: eps 4 0.226 eV, eps 22 0.041 eV
  eps 4 with gap-state screening: 0.145 eV
film 3.0 nm, voltage across film 1.0 V
field 3.33 MV/cm, rough breakdown 5.0 MV/cm, ratio 0.67
image lowering: eps 4 0.346 eV, eps 22 0.148 eV
image barrier top, eps 4: 0.52 nm from metal
tunnel mass 0.2 m_e; WKB exponent for 4.1 eV metal: electronic 15.80, static 17.26
tunnel transmission ratio electronic/static: 4.29
equivalent oxide thickness (static eps): 0.532 nm
capacitance (static eps): 6.49 uF/cm2
verified
```
